# Interlayer thickness for polarization-aligned band edges in a GaN tunnel-junction contact

**The situation**

A metal makes a poor contact to p-type GaN. A light emitter can avoid that contact if its p-GaN is covered by n-GaN, which is easy to contact. The buried junction is then reverse biased in operation, and electrons must tunnel from the valence band of the p side into the conduction band of the n side. In a plain GaN junction the barrier is wide. A thin InGaN layer between the two sides carries polarization charge on its faces, and this charge can supply the potential drop that depleted dopants would otherwise have to supply.

How thick must the layer be for the valence edge at its p face to lie level with the conduction edge at its n face? "Edge" here means the GaN edge just outside the layer. The qualification matters: far from the junction, the relative position of the edges is set by doping and bias and does not depend on thickness, as shown below.

The formulas are in SI form, with $e>0$ and energies such as $E_g$ in joules or eV. The numbers are in nm, eV and MV/cm, the natural units for a device.

**First case: two charged sheets**

Let $z$ run along the crystal's $+c$ direction. The p-GaN lies below $z=0$, the interlayer fills $0<z<t$, and the n-GaN lies above $z=t$. Suppose for now that the faces carry $-\sigma$ at $z=0$ and $+\sigma$ at $z=t$ per unit area, that the interlayer holds no carriers, and that there is no field in the GaN.

Gauss's law gives a field of magnitude
$$F=\frac{\sigma}{\varepsilon_w},$$
with $\varepsilon_w$ the permittivity of the interlayer. It points from the positive sheet to the negative one, towards $-z$. The electrostatic potential therefore rises by $Ft$ from the p face to the n face, and electron energies fall by $eFt$.

Now follow the conduction edge. It starts in p-GaN at $E_v^p+E_g$, where $E_g$ is the GaN gap. Entering InGaN it steps down by the offset $\Delta E_c$, then it falls by $eFt$, and on leaving it steps up by the same $\Delta E_c$. Hence
$$E_c^n=E_v^p+E_g-\Delta E_c-eFt+\Delta E_c=E_v^p+E_g-eFt .$$
Setting $E_c^n=E_v^p$ gives $eFt=E_g$, so
$$\boxed{t^*=\frac{\varepsilon_wE_g}{e\sigma}}$$

The gap here is that of GaN. The gap and the offsets of the interlayer drop out because both outer layers are the same material. Two limits are immediate. As $\sigma\to0$, $t^*\to\infty$: with neither sheet charge nor a field in the GaN, no thickness suffices. If the order of the layers is reversed at fixed crystal polarity, $\sigma$ changes sign relative to the junction, and no positive thickness solves the condition.

**Second case: where the sheet charge comes from**

Let the InGaN be coherent with unstrained GaN. Its natural lattice is larger, so the in-plane strain $e_1$ is negative. The layer is free to expand along $c$, so the stress along $c$ vanishes:
$$2C_{13}e_1+C_{33}e_3=0\quad\Rightarrow\quad e_3=-\frac{2C_{13}}{C_{33}}e_1 .$$
With $P$ counted along $+c$, and $e_{31},e_{33}$ defined as plain derivatives of $P$ with respect to strain, the polarization difference between interlayer and GaN is
$$\Delta P=\Delta P_{sp}+2e_{31}e_1+e_{33}e_3=\Delta P_{sp}+2e_1\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right).$$
The bound charge on a face is the drop of $P$ on crossing it upwards. It is $-\Delta P$ at the lower face and $+\Delta P$ at the upper one, so $\sigma=\Delta P$, with the signs assumed above whenever $\Delta P>0$.

The example has indium fraction 0.25 and rough typical constants, interpolated between GaN and InN. They give $e_1=-0.0267$, $e_{31}=-0.405$ and $e_{33}=1.195$ C/m², $C_{13}=102.5$ and $C_{33}=354.5$ GPa. The bracket is
$$-0.405-1.195\times\frac{102.5}{354.5}=-0.751\ \text{C/m}^2 .$$
Multiplied by $2e_1$ it gives $+4.01$ µC/cm². The spontaneous part, interpolated linearly with no bowing, is $-0.20$ µC/cm², so $\sigma=3.81$ µC/cm², or $2.38\times10^{13}$ elementary charges per cm². The sign is positive, as required for p below n on metal-polar material.

With relative permittivity 11.55,
$$F=\frac{0.0381\ \text{C/m}^2}{11.55\,\varepsilon_0}=3.72\ \text{MV/cm},\qquad t^*=\frac{3.42\ \text{V}}{0.372\ \text{V/nm}}=9.2\ \text{nm},$$
or 174 bohr.

One step was too simple: the field itself strains a piezoelectric layer. With $E_z=-F$, zero stress now reads $2C_{13}e_1+C_{33}e_3-e_{33}E_z=0$, which adds $e_{33}E_z/C_{33}$ to $e_3$ and $e_{33}^2E_z/C_{33}$ to the polarization. Continuity of the displacement, with no field in the GaN, becomes
$$\left(\varepsilon_w+\frac{e_{33}^2}{C_{33}}\right)E_z+\Delta P=0 .$$
If $\varepsilon_w$ is the permittivity at fixed strain, the bracket replaces it in $t^*$. The thickness rises by 3.9 %, to 9.5 nm. A simultaneous linear solution of the stress and displacement equations was tested against both forms, with and without this coupling, and agreed. The simpler $\varepsilon_w$ is kept below.

**Third case: doped sides and a Fermi level**

In the bulk let $\delta_n=E_c-E_F$ on the n side and $\delta_p=E_F-E_v$ on the p side. At zero bias $E_F$ is common. The conduction edge lies at $E_F-\delta_p+E_g$ deep in the p side and at $E_F+\delta_n$ deep in the n side. The total drop is their difference,
$$U_0=E_g-\delta_n-\delta_p .$$
A reverse bias $V$ raises the electron energies of the p side relative to the n side, so $U=U_0+eV$. The bulk edges align when $U=E_g$, that is, at $eV=\delta_n+\delta_p$, whatever the thickness. The thickness decides how much of $U$ falls across the interlayer and how much across the GaN.

Let $\psi$ be the potential, with $\varepsilon\psi''=-\rho$. Deep in the p side $\psi'=0$. If the depleted acceptors carry $-Q$ per area, then $\varepsilon_s\psi'=Q$ just below the lower face, where $\varepsilon_s$ is the permittivity of GaN. Crossing the sheet $-\sigma$ raises this to
$$\varepsilon_wF=\sigma+Q .$$
Crossing $+\sigma$ at the upper face brings it back to $Q$, and the donors must supply $+Q$ to end the field. Both sides thus carry equal depletion charge. With band bendings $\varphi_p$ and $\varphi_n$,
$$\frac{e(\sigma+Q)t}{\varepsilon_w}+\varphi_p+\varphi_n=U .\tag{1}$$

The bendings follow from $Q$. On the n side $\varphi''=e\rho/\varepsilon_s$. Multiplying by $\varphi'$ and integrating from the neutral bulk gives $\tfrac12\varphi'^2=(e/\varepsilon_s)\int_0^{\varphi}\rho\,d\varphi$. At the face $|\varphi'|=e|Q|/\varepsilon_s$, hence
$$Q^2=\frac{2\varepsilon_s}{e}\int_0^{\varphi_n}\rho(\varphi)\,d\varphi .\tag{2}$$
Raising the bands removes electrons, so $\rho$ increases through zero at $\varphi=0$, and $Q$ increases with $\varphi_n$ and shares its sign. The p side obeys the same relation with the sign of the charge reversed. The left side of (1) therefore increases with $Q$, and there is one solution. It has $Q=0$ and flat GaN bands when $e\sigma t/\varepsilon_w=U$. For $U=E_g$ this is $t^*$, for any doping. If $U>E_g$, level edges at the faces leave $\varphi_p+\varphi_n=U-E_g>0$, so $Q>0$ and the layer must be thinner than $t^*$. Flat GaN bands are then a different condition. At zero bias they need the thickness
$$t_0=t^*\,\frac{U_0}{E_g}.$$

For the example take $N_a=3\times10^{19}$ and $N_d=5\times10^{19}$ cm⁻³ at 300 K, an acceptor depth of 0.15 eV, and density-of-states masses 0.20 (electrons) and 1.5 (holes). Charge neutrality with Fermi statistics gives $\delta_n=-0.245$ eV, a degenerate n side, and $\delta_p=0.099$ eV. Then $U_0=3.42+0.245-0.099=3.566$ eV. The bulk edges already overlap by 0.146 eV at zero bias, and aligning them would take a forward bias of 0.146 V. The zero-bias flat-band thickness is $9.19\times3.566/3.42=9.58$ nm.

A nonlinear solution of Poisson's equation, with Fermi statistics and incomplete acceptor ionization in the GaN, was searched for the thickness at which $Q$ vanishes. At $U=E_g$ it gave 9.186 nm for this doping and 9.186 nm for $N_a=N_d=10^{19}$ cm⁻³; at $U=U_0$ it gave 9.579 nm. All three agree with the formulas.

**Fourth case: a layer thinner than $t^*$**

Hold $U=E_g$ and let $t<t^*$. Depleted dopants must supply the missing drop. In the depletion approximation each dopant is bare up to an abrupt edge, so $\rho=eN$ and (2) gives $\varphi=Q^2/(2\varepsilon_sN)$ on each side. With $1/N^*=1/N_a+1/N_d$, equation (1) divided by $e$ becomes
$$\frac{(\sigma+Q)t}{\varepsilon_w}+AQ^2=\frac{E_g}{e},\qquad A=\frac{1}{2\varepsilon_seN^*}.\tag{3}$$
Its positive root is
$$Q=\frac{1}{2A}\left[-\frac{t}{\varepsilon_w}+\sqrt{\frac{t^2}{\varepsilon_w^2}+4A\left(\frac{E_g}{e}-\frac{\sigma t}{\varepsilon_w}\right)}\,\right].$$
The depletion widths are $Q/(eN_a)$ and $Q/(eN_d)$, so the aligned GaN edges are separated by
$$d=t+\frac{Q}{eN^*}.$$

At $t=0$ this is the ordinary junction, $d=\sqrt{2\varepsilon_sE_g/(e^2N^*)}$. Here $N^*=1.875\times10^{19}$ cm⁻³ gives 14.5 nm. At $t^*/2=4.6$ nm, $Q/e=1.295\times10^{13}$ cm⁻², the depletion widths are 4.3 nm (p) and 2.6 nm (n), and $d=11.5$ nm. At $t^*$, $d=9.2$ nm.

The nonlinear solution at $t^*/2$ has $Q/e=1.193\times10^{13}$ cm⁻², so the abrupt model is 9 % too high relative to it. The sign follows from (2). Remaining carriers and un-ionized acceptors make the true net charge smaller than $eN$, so a given $Q$ needs more bending, and (1) is met at a smaller $Q$.

Is $d$ least at $t^*$? Solve (3) for the thickness and use $Q^2=(Q+\sigma)(Q-\sigma)+\sigma^2$:
$$t(Q)=\varepsilon_w\frac{E_g/e-AQ^2}{\sigma+Q}=\varepsilon_w\left[A(\sigma-Q)+\frac{B}{\sigma+Q}\right],\qquad B=\frac{E_g}{e}-A\sigma^2 .$$
The layer thins from $t^*$ to zero as $Q$ grows from zero to $Q_0=\sqrt{E_g/(eA)}$. At $Q=0$ the first form gives $dt/dQ=-\varepsilon_wE_g/(e\sigma^2)=-t^*/\sigma$, so
$$\left.\frac{dd}{dQ}\right|_{Q=0}=\frac{1}{eN^*}-\frac{t^*}{\sigma}.$$

- If $B\ge0$, $t(Q)$ and hence $d(Q)$ have non-negative curvature. The least $d$ is then at $Q=0$ if this slope is not negative, and at a thinner layer if it is negative.
- If $B<0$, the curvature is negative and the least $d$ is at one of the ends. There $Q_0<\sigma$. With $E_g/e=AQ_0^2$, the ends are $d=\varepsilon_wAQ_0^2/\sigma$ at $t^*$ and $d=2\varepsilon_sAQ_0$ at $t=0$. The first is smaller provided $\varepsilon_w<2\varepsilon_s$, which holds here. The slope above is positive in this case too, since $t^*/\sigma=\varepsilon_wE_g/(e\sigma^2)<\varepsilon_wA=\varepsilon_w/(2\varepsilon_seN^*)<1/(eN^*)$.

Within the depletion approximation and for $\varepsilon_w<2\varepsilon_s$, then, $t^*$ gives the closest edges when
$$N^*\le\frac{\sigma}{e\,t^*}=2.59\times10^{19}\ \text{cm}^{-3}.$$
The example meets this. Scans over thickness at 0.9 and 1.1 times the critical value put the minimum at $t^*$ and at a thinner layer, respectively. Above the critical doping, thinning the layer slightly from $t^*$ costs less depletion width than it saves in thickness. This criterion belongs to the abrupt model. It rests on the slope at $Q=0$, where the bendings are small and the depletion approximation is poorest: for the example, (2) with Fermi statistics needs about 8 times the abrupt bending for the same $Q$ at $0.9\,t^*$. Also, $d$ is a distance, and its minimum need not fall at the thickness of least tunnelling exponent.

**Fifth case: alignment and tunnelling**

Level edges permit tunnelling without making it strong. At the energy of the aligned edges, the p face of the interlayer lies inside the InGaN valence band, because of the valence offset. The n face lies inside its conduction band. The forbidden path is therefore shorter than $t^*$:
$$\ell=\frac{E_{g,w}}{eF},$$
with $E_{g,w}=2.478$ eV the interlayer gap. It is 6.7 nm.

Take a symmetric two-band model with band mass $m$ and no momentum in the plane. At energy $E$ above the valence edge, the decay constant obeys $\hbar^2\kappa^2/2m=E(1-E/E_{g,w})$. Along the path $dz=dE/(eF)$. With $E=uE_{g,w}$ the WKB exponent is
$$S=2\int_0^{\ell}\kappa\,dz=\frac{2\sqrt{2m}\,E_{g,w}^{3/2}}{\hbar eF}\int_0^1\!\sqrt{u(1-u)}\,du .$$
The last integral is the area of a half disc of radius $\tfrac12$, which is $\pi/8$. Hence
$$S=\frac{\pi\sqrt{2m}\,E_{g,w}^{3/2}}{4\hbar eF}.$$
For $m=0.17$ electron masses, $S=17.4$ and $e^{-S}\approx3\times10^{-8}$. This is the exponential factor alone, not a current. It also assumes equal masses in both bands and the gap of the unstrained alloy. The top valence band of a real nitride is heavy along $c$, and strain changes the gap. Neither effect is included, so the numbers here show a trend and do not predict a tunnelling rate.

Varying the indium fraction at fixed mass gives:

| Indium fraction | $F$ (MV/cm) | $t^*$ (nm) | $S$ |
|---|---|---|---|
| 0.15 | 2.27 | 15.1 | 34.9 |
| 0.25 | 3.72 | 9.2 | 17.4 |
| 0.35 | 5.14 | 6.7 | 10.2 |
| 0.45 | 6.52 | 5.2 | 6.4 |

Since $eF=E_g/t^*$, $S$ is proportional to $t^*E_{g,w}^{3/2}$. From the first row to the last $S$ falls by a factor of 5.4, of which 2.9 comes from the thickness and 1.9 from the gap. Over this range, and for these interpolated constants with full coherence, $t^*$ is close to 2.3 nm divided by the indium fraction.

**Sixth case: carriers inside the interlayer**

The offsets cancelled from $t^*$, but they form a notch at each face: an offset step on the GaN side and a linear rise into the layer. If carriers collect there, the sheets are screened.

Measure distance $s$ from a face into the layer and energy from the notch bottom. For $s>0$ the equation is $-(\hbar^2/2m)\chi''+eFs\,\chi=E\chi$. Define
$$l=\left(\frac{\hbar^2}{2meF}\right)^{1/3},\qquad \epsilon=eFl=\left(\frac{\hbar^2e^2F^2}{2m}\right)^{1/3}.$$
The decaying solution is $\chi=\mathrm{Ai}(s/l-y)$ with $y=E/\epsilon$. Behind a flat step of height $v\epsilon$, with the same mass, $\chi\propto e^{ks}$ with $k^2=2m(v\epsilon-E)/\hbar^2$. Because $\hbar^2/(2ml^2)=\epsilon$, this gives $kl=\sqrt{v-y}$. Matching $\chi'/\chi$ at $s=0$ yields
$$\frac{\mathrm{Ai}'(-y)}{\mathrm{Ai}(-y)}=\sqrt{v-y}.$$

With steps of 0.613 eV (electrons) and 0.330 eV (holes) and masses 0.17 and 1.8, the ground levels at the polarization field are bound by $b=0.141$ eV and 0.103 eV relative to the GaN edges. Were the GaN bands flat, the electron level would lie $0.141+0.245=0.386$ eV below $E_F$ and would fill. The hole level would lie within a few meV of $E_F$. The carrier-free assumption therefore fails for this doping.

To size the failure, treat the notch carriers as extra sheets at the faces:
$$\varepsilon_wF=\sigma+Q_n-en_s=\sigma+Q_p-ep_s,\qquad n_s=\frac{mk_BT}{\pi\hbar^2}\ln\!\left[1+e^{(b-\delta_n-\varphi_n)/k_BT}\right],$$
with the corresponding expression for $p_s$. Equation (2) links $Q_n$ and $Q_p$ to the bendings, and the drops must add to $U_0$. At $t=t^*$ and zero bias this gives $n_s=1.0\times10^{13}$ and $p_s=2.6\times10^{12}$ cm⁻², bendings of 0.25 eV (n) and 0.06 eV (p), and an interlayer drop of 3.26 eV. The field is 3.55 MV/cm, 5 % below the polarization value, and the edges at the faces miss alignment by about 0.16 eV. This is an estimate: it ignores the spread of the carriers into the layer and takes the outer barrier as flat when finding the levels. Solving the Schrödinger and Poisson equations together for the same structure moves the miss to 0.13 eV, the bendings to 0.23 and 0.05 eV, and the field in the middle of the layer to 3.47 MV/cm. With the bending just found, the electron level lies about 0.1 eV above the bulk GaN conduction edge. It is then a resonance that leaks into the GaN, not a truly bound level.

**Beside a real contact**

The example follows metal-polar nitride emitters with heavily doped sides and an InGaN tunnel junction. A coherent layer of 9 nm at 2.7 % strain is demanding, and part of the strain may relax. If 20 % of the strain relaxes while both GaN layers stay unstrained, $t^*$ rises to 11.6 nm, by 27 %. The rise exceeds the 25 % expected from the piezoelectric charge alone because, with these constants, the spontaneous part opposes it and does not shrink. That sign comes from the linear interpolation: a bowing term $+0.037\,x(1-x)$ C/m² in the indium fraction $x$ makes the spontaneous part $+0.49$ µC/cm² and the rise 22 %. The charge at a partly relaxed interface also depends on the reference structure used for $P$ and on the misfit dislocations, so the 27 % is specific to this parameter set. An indium fraction of 0.27 instead of 0.25 lowers $t^*$ by 7 %, to 8.5 nm. Operation 100 K hotter, with a rough gap slope of $-0.5$ meV/K and all else fixed, lowers it by 1.5 %. Alloy disorder, defects and gap narrowing by doping are left out; disorder and defects can open tunnelling paths that $S$ does not contain. For the constants used here, a coherent and carrier-free layer needs 9 to 10 nm for flat GaN bands, whether at zero bias or with the bulk edges aligned. For this doping, where $U_0>E_g$, the edges at the faces of such a carrier-free layer are level at zero bias already at about 8.3 nm. For $N_a=N_d=10^{19}$ cm⁻³, $U_0$ falls 0.04 eV short of $E_g$ and a small reverse bias is needed for flat-band alignment. With carriers in the notches, the faces of the example still miss alignment at zero bias by about 0.09 eV at 11 nm. The constants are themselves uncertain: since $t^*\propto1/\sigma$, a sheet charge 10 % smaller raises the thickness by 11 %. Other common sets of polarization constants, with bowing, nonlinear piezoelectricity or a different reference structure, put $t^*$ between about 7.8 and 9.0 nm for the same alloy. Carriers in the notches screen the sheets and lower the drop across the layer, which these thicknesses do not include. The further digits in the numerical output serve only to compare calculations.

## Calculated quantities

```
Indium fraction 0.25; temperature 300 K
GaN gap 3.42 eV; interlayer gap 2.478 eV
Relative permittivity: GaN 10.4, interlayer 11.55
In-plane strain -2.67 %
e31 -0.405, e33 1.195 C/m2
C13 102.5, C33 354.5 GPa
Spontaneous part of sheet charge -0.20 uC/cm2
Sheet charge 3.807 uC/cm2 = 2.376e+13 e/cm2
Polarization field 3.723 MV/cm
Alignment thickness t_star 9.186 nm = 173.6 bohr
Poisson zero-charge thickness, main doping 9.186 nm
Same, Na = Nd = 1e19 cm-3: 9.186 nm
Na 3.0e+19, Nd 5.0e+19, reduced N 1.875e+19 cm-3
Acceptor depth 0.15 eV; GaN masses e 0.20, h 1.50 m0
delta_n -0.245 eV; delta_p 0.099 eV
Zero-bias drop U0 3.566 eV; reverse bias for alignment -0.146 V
Zero-bias flat-band thickness: formula 9.579, Poisson 9.579 nm
Critical reduced doping 2.587e+19 cm-3
Edge separation at t=0: 14.48 nm
At t_star/2 = 4.59 nm: xp 4.32, xn 2.59, separation 11.50 nm
Depletion charge there: abrupt 1.295e+13, Poisson 1.193e+13 e/cm2
Edge separation at t_star: 9.19 nm
Forbidden path in interlayer 6.65 nm; band mass 0.17 m0
Tunnelling exponent 17.38; exp(-S) 2.84e-08
x=0.15: field 2.27 MV/cm, t_star 15.07 nm, S 34.87
x=0.25: field 3.72 MV/cm, t_star 9.19 nm, S 17.38
x=0.35: field 5.14 MV/cm, t_star 6.66 nm, S 10.18
x=0.45: field 6.52 MV/cm, t_star 5.25 nm, S 6.40
With converse piezoelectric effect t_star 9.548 nm (3.9 %)
With 20 % strain relaxation t_star 11.635 nm
With indium fraction 0.27 t_star 8.531 nm
At 100 K higher, gap slope -0.5 meV/K: t_star 9.052 nm
Notch steps: electron 0.613, hole 0.330 eV; hole mass 1.8 m0
Notch binding at polarization field: electron 0.141, hole 0.103 eV
Estimate with notch carriers at t_star and zero bias:
  field 3.545 MV/cm; interlayer drop 3.257 eV
  outer bending: n side 0.250, p side 0.060 eV
  notch electrons 1.03e+13, holes 2.58e+12 cm-2
```
